**Phase-shift derivative from the scattering wave function**

The program tests (∂δ/∂λ)ₖ = −(2m/ħ²k) ∫u² (∂V/∂λ) dr, where δ is the phase shift, k the fixed wave number, m the electron mass, V the potential and λ one of its parameters. The radial function u has unit amplitude at infinity. Phases from numerical integration of the radial equation are differentiated by finite differences and asserted to agree with the integral formula. The cases are several square wells, a barrier higher than the energy, a moving well edge, and a Gaussian well of varying width for l = 0, 1 and 2. For a well of depth 5 eV and radius 3 Å at 2 eV, the output shows ∂δ/∂V₀ = 0.2514 rad/eV and ∂δ/∂a = 0.6059 rad/Å. The program also asserts that integration over the well depth reproduces the matched phase, 1.5848 rad; the first Born phase is printed for contrast as 3.301 rad. A diagonalization in a hard-walled box tests the link with the ordinary Hellmann-Feynman theorem, and both routes give 0.2275 rad/eV at the box level.

## Numerical check

```python
"""
Result under test: at fixed wave number k, the scattering phase delta obeys
    d(delta)/d(lambda) = -(2 m / (hbar^2 k)) * integral_0^inf u^2 dV/d(lambda) dr
where u is the regular radial function with unit asymptotic amplitude,
    u -> sin(k r - l pi/2 + delta).
Symbols: V potential, lambda any parameter of V, m electron mass, l angular
momentum. Square well: V = -V0 for r < a, interior wave number K,
interior function u = A sin(K r) for l = 0.
Units inside the program: eV and angstrom; C = hbar^2/(2m) in eV angstrom^2.
"""
import cmath
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import spherical_jn, spherical_yn

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e20


def radial_solution(V, dV, k, l, R):
    """Integrate the radial equation to R, beyond which V is zero.
    Returns delta (modulo 2 pi), integral of u^2 dV, and u(R)^2,
    all for unit asymptotic amplitude."""
    r0 = 1e-3

    def rhs(r, y):
        q = l * (l + 1) / r**2 + V(r) / C - k**2
        return [y[1], q * y[0], y[0]**2 * dV(r)]

    sol = solve_ivp(rhs, (r0, R), [r0, l + 1.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-14)
    assert sol.success
    u, du, integral = sol.y[:, -1]
    x = k * R
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    J, Y = x * j, x * y
    dJ = j + x * spherical_jn(l, x, derivative=True)
    dY = y + x * spherical_yn(l, x, derivative=True)
    cos_part = u * dY - du / k * Y
    sin_part = u * dJ - du / k * J
    norm2 = cos_part**2 + sin_part**2
    return np.arctan2(sin_part, cos_part), integral / norm2, u**2 / norm2


def wrap(angle):
    return (angle + np.pi) % (2 * np.pi) - np.pi


def slope(f, x, h, periodic=True):
    """Five-point derivative; phase differences are taken modulo 2 pi."""
    d1 = f(x + h) - f(x - h)
    d2 = f(x + 2 * h) - f(x - 2 * h)
    if periodic:
        d1, d2 = wrap(d1), wrap(d2)
    return (8 * d1 - d2) / (12 * h)


def well_ode(V0, a, k):
    return radial_solution(lambda r: -V0, lambda r: -1.0, k, 0, a)


def well_phase(V0, a, k):
    """Matched s-wave phase on the branch that vanishes at V0 = 0."""
    K = np.sqrt(k**2 + V0 / C)
    return (np.arctan(k / K * np.tan(K * a))
            + np.pi * np.round(K * a / np.pi) - k * a)


def well_amplitude2(V0, a, k):
    K = cmath.sqrt(k**2 + V0 / C)
    return k**2 / (k**2 * cmath.sin(K * a)**2 + K**2 * cmath.cos(K * a)**2)


def well_u2_integral(V0, a, k):
    """Closed form of the integral of u^2 over the well (or barrier)."""
    K = cmath.sqrt(k**2 + V0 / C)
    value = well_amplitude2(V0, a, k) * (a / 2 - cmath.sin(2 * K * a) / (4 * K))
    return value.real


# Worked example
V0, a, E = 5.0, 3.0, 2.0
k = np.sqrt(E / C)
K = np.sqrt((E + V0) / C)
delta = well_phase(V0, a, k)
A2 = well_amplitude2(V0, a, k).real
sin2_integral = quad(lambda r: np.sin(K * r)**2, 0, a)[0]
u2_integral = well_u2_integral(V0, a, k)
depth_formula = u2_integral / (C * k)
delta_ode, minus_u2_ode, edge_u2 = well_ode(V0, a, k)
depth_direct = slope(lambda v: well_ode(v, a, k)[0], V0, 0.01)
assert abs(wrap(delta_ode - delta)) < 1e-7
assert abs(A2 * sin2_integral - u2_integral) < 1e-10
assert abs(-minus_u2_ode - u2_integral) < 1e-7
assert abs(depth_direct - depth_formula) < 1e-6

# Other wells, and a barrier higher than the energy (negative V0)
worst_scan = 0.0
for v, e in [(1.0, 0.5), (12.0, 3.0), (30.0, 1.0), (-5.0, 2.0)]:
    kk = np.sqrt(e / C)
    direct = slope(lambda w: well_ode(w, a, kk)[0], v, 0.01)
    worst_scan = max(worst_scan,
                     abs(direct - well_u2_integral(v, a, kk) / (C * kk)))
assert worst_scan < 1e-6

# Moving edge: dV/da is -V0 times a Dirac delta at r = a
edge_formula = V0 * edge_u2 / (C * k)
edge_direct = slope(lambda b: well_ode(V0, b, k)[0], a, 0.01)
assert abs(edge_direct - edge_formula) < 1e-6

# Whole phase from integration over the depth, and the Born phase
coupling_phase = quad(lambda v: well_u2_integral(v, a, k) / (C * k),
                      0, V0, epsabs=1e-11)[0]
assert abs(coupling_phase - delta) < 1e-8
born_slope = quad(lambda r: np.sin(k * r)**2, 0, a)[0] / (C * k)
born_phase = V0 * born_slope
assert abs(slope(lambda v: well_ode(v, a, k)[0], 0.0, 0.01)
           - born_slope) < 1e-6

# Finite deepening of the well
step = 0.1
predicted_change = depth_formula * step
actual_change = wrap(well_ode(V0 + step, a, k)[0] - delta_ode)
assert abs(predicted_change - actual_change) < 0.1 * abs(actual_change)

# Smooth potential, several l: V = -G exp(-r^2/b^2), parameter b
G, b, R = 5.0, 2.0, 14.0


def gauss_ode(width, l):
    return radial_solution(
        lambda r: -G * np.exp(-(r / width)**2),
        lambda r: -G * np.exp(-(r / width)**2) * 2 * r**2 / width**3,
        k, l, R)


gauss_rows = []
for l in (0, 1, 2):
    formula = -gauss_ode(b, l)[1] / (C * k)
    direct = slope(lambda w: gauss_ode(w, l)[0], b, 0.01)
    assert abs(formula - direct) < 1e-6
    gauss_rows.append((l, formula, direct))

# Box with a hard wall at r = L: diagonalization in sine functions
L, N = 30.0, 400
n = np.arange(1, N + 1)
overlap = a / L * (np.sinc((n[:, None] - n) * a / L)
                   - np.sinc((n[:, None] + n) * a / L))
kinetic = np.diag(C * (n * np.pi / L)**2)


def box_levels(depth):
    return np.linalg.eigvalsh(kinetic - depth * overlap)


levels = box_levels(V0)
index = int(np.argmin(abs(levels - E)))
E_box = levels[index]
k_box = np.sqrt(E_box / C)
box_slope = slope(lambda v: box_levels(v)[index], V0, 0.01, periodic=False)
delta_box = well_phase(V0, a, k_box)
wall_number = (k_box * L + delta_box) / np.pi
assert abs(wall_number - round(wall_number)) < 1e-6
delta_k = slope(lambda q: well_ode(V0, a, q)[0], k_box, 0.001)
outside = quad(lambda r: np.sin(k_box * r + delta_box)**2, a, L, limit=200)[0]
box_norm = well_u2_integral(V0, a, k_box) + outside
half_length = (L + delta_k) / 2
assert abs(box_norm - half_length) < 1e-5
phase_slope_from_box = -box_slope * (L + delta_k) / (2 * C * k_box)
phase_slope_at_kbox = well_u2_integral(V0, a, k_box) / (C * k_box)
assert abs(phase_slope_from_box - phase_slope_at_kbox) < 1e-5

print(f"hbar^2/(2m) = {C:.6f} eV angstrom^2")
print(f"well depth V0 = {V0:.1f} eV, radius a = {a:.1f} angstrom")
print(f"energy E = {E:.1f} eV")
print(f"outer wave number k = {k:.6f} 1/angstrom")
print(f"inner wave number K = {K:.6f} 1/angstrom")
print(f"k a = {k*a:.6f} rad, K a = {K*a:.6f} rad")
print(f"phase delta = {delta:.6f} rad = {np.degrees(delta):.3f} degrees")
print(f"interior amplitude squared A^2 = {A2:.6f} (no unit)")
print(f"integral of sin^2(K r) over well = {sin2_integral:.6f} angstrom")
print(f"integral of u^2 over well = {u2_integral:.6f} angstrom")
print(f"d delta/d V0, integral formula = {depth_formula:.7f} rad/eV")
print(f"d delta/d V0, finite differences = {depth_direct:.7f} rad/eV")
print(f"largest deviation, 3 wells and 1 barrier = {worst_scan:.1e} rad/eV")
print(f"u(a)^2 = {edge_u2:.6f} (no unit)")
print(f"d delta/d a, edge formula = {edge_formula:.7f} rad/angstrom")
print(f"d delta/d a, finite differences = {edge_direct:.7f} rad/angstrom")
print(f"deepening of the well = {step:.1f} eV")
print(f"predicted phase change = {predicted_change:.6f} rad")
print(f"actual phase change = {actual_change:.6f} rad")
print(f"phase from integration over depth = {coupling_phase:.6f} rad")
print(f"d delta/d V0 at V0 = 0 (free wave) = {born_slope:.6f} rad/eV")
print(f"first Born phase = {born_phase:.6f} rad")
print(f"Gaussian well: depth {G:.1f} eV, width b = {b:.1f} angstrom")
for l, formula, direct in gauss_rows:
    print(f"l = {l}: d delta/d b formula {formula:.7f}, "
          f"differences {direct:.7f} rad/angstrom")
print(f"box radius L = {L:.1f} angstrom, sine functions = {N}")
print(f"box level = {E_box:.6f} eV, k = {k_box:.6f} 1/angstrom")
print(f"(k L + delta)/pi = {wall_number:.7f} (no unit)")
print(f"box d E/d V0 = {box_slope:.7f} (no unit)")
print(f"d delta/d k at box level = {delta_k:.6f} angstrom")
print(f"integral of u^2 over box = {box_norm:.6f} angstrom")
print(f"(L + d delta/d k)/2 = {half_length:.6f} angstrom")
print(f"d delta/d V0 from box level = {phase_slope_from_box:.7f} rad/eV")
print(f"d delta/d V0 from integral = {phase_slope_at_kbox:.7f} rad/eV")
print("no test failed")
```

Printed output:

```
hbar^2/(2m) = 3.809982 eV angstrom^2
well depth V0 = 5.0 eV, radius a = 3.0 angstrom
energy E = 2.0 eV
outer wave number k = 0.724525 1/angstrom
inner wave number K = 1.355463 1/angstrom
k a = 2.173576 rad, K a = 4.066388 rad
phase delta = 1.584756 rad = 90.800 degrees
interior amplitude squared A^2 = 0.524658 (no unit)
integral of sin^2(K r) over well = 1.322683 angstrom
integral of u^2 over well = 0.693956 angstrom
d delta/d V0, integral formula = 0.2513943 rad/eV
d delta/d V0, finite differences = 0.2513943 rad/eV
largest deviation, 3 wells and 1 barrier = 2.1e-09 rad/eV
u(a)^2 = 0.334521 (no unit)
d delta/d a, edge formula = 0.6059222 rad/angstrom
d delta/d a, finite differences = 0.6059222 rad/angstrom
deepening of the well = 0.1 eV
predicted phase change = 0.025139 rad
actual phase change = 0.025531 rad
phase from integration over depth = 1.584756 rad
d delta/d V0 at V0 = 0 (free wave) = 0.660149 rad/eV
first Born phase = 3.300744 rad
Gaussian well: depth 5.0 eV, width b = 2.0 angstrom
l = 0: d delta/d b formula 0.4727517, differences 0.4727517 rad/angstrom
l = 1: d delta/d b formula 1.1618319, differences 1.1618318 rad/angstrom
l = 2: d delta/d b formula 0.3489433, differences 0.3489433 rad/angstrom
box radius L = 30.0 angstrom, sine functions = 400
box level = 1.754337 eV, k = 0.678571 1/angstrom
(k L + delta)/pi = 7.0000003 (no unit)
box d E/d V0 = -0.0408274 (no unit)
d delta/d k at box level = -1.181979 angstrom
integral of u^2 over box = 14.409010 angstrom
(L + d delta/d k)/2 = 14.409011 angstrom
d delta/d V0 from box level = 0.2275453 rad/eV
d delta/d V0 from integral = 0.2275463 rad/eV
no test failed
```
